**Capture of a midpoint adatom by the downwind step**

The program tests $p=1/(1+e^{-FL/2kT})$, where $p$ is the probability of reaching the downwind step first, $F$ the force normal to the steps, $L$ the terrace width, $k$ the Boltzmann constant and $T$ the temperature. It asserts agreement with the time-integrated flux from a sine-mode solution and with linear solutions for hopping between fcc and hcp rows, including unequal site energies. A seeded random walk in the surface plane gives 0.7310, against 0.7311 from the formula. Further assertions cover the weak-force law, the temperature slope at fixed force, the widths for chosen probabilities, the mean hop number and the effect of an extra barrier at one step. For rough Ni film inputs at 500 K and a 300 nm terrace, the output gives $p=0.530$. An assumed 0.10 eV barrier at the downwind step cancels the force at a width of about 80 nm if the last hop to that step is the long one between rows. The figures for desorption, adatom contacts, thermomigration and long flights are rough estimates, not tested results. The first two depend exponentially on assumed energies, and the contacts include repeated meetings with the same adatom. The thermomigration figure covers only the force from the heat of transport, not the change of diffusion rate along the temperature gradient.

## Verification by program

```python
# RESULT UNDER TEST
# An adatom starts midway between two absorbing steps a distance L apart.
# A uniform force F acts along the step normal, towards the downwind step.
# The probability of reaching the downwind step first is
#     p = 1 / (1 + exp(-F L / (2 k T))).
# Symbols: k Boltzmann constant, T temperature, L terrace width.
# Units inside the program: eV, nm, K. Forces are in eV/nm.
# The lattice checks use hops between fcc and hcp hollows of a (111) surface.

import numpy as np
import mpmath as mp
from scipy.constants import k as boltzmann, e as charge
from scipy.linalg import solve_banded

k_ev = boltzmann / charge
neighbour = 0.249                     # rough Ni nearest-neighbour distance, nm
hop = neighbour / np.sqrt(3.0)        # distance between adjacent hollows, nm
period = 1.5 * hop                    # spacing of equivalent rows, nm


def p_formula(force, width, kT):
    return 1.0 / (1.0 + np.exp(-force * width / (2.0 * kT)))


def p_step_barrier(force, width, kT, length):
    """Downwind step has an extra barrier, expressed as a length."""
    f = force / kT
    return (-np.expm1(-f * width / 2)
            / (-np.expm1(-f * width) + f * length * np.exp(-f * width)))


def solve_chain(force, kT, half_periods, gap=0.0, flipped=False,
                last_barrier=0.0, count_hops=False):
    """Solve first-step equations for the rows of hollow sites.

    Even rows are fcc, odd rows hcp with energy higher by gap.
    Returns arrival probability or mean hop number from the middle row.
    """
    total = 4 * half_periods
    bond = np.arange(total)
    is_long = (bond % 2 == 0) != flipped
    length = np.where(is_long, hop, hop / 2)
    paths = np.where(is_long, 1.0, 2.0)
    site = np.arange(1, total)
    energy = np.where(site % 2 == 1, gap, 0.0)
    up = paths[site] * np.exp((energy + force * length[site] / 2) / kT)
    down = paths[site - 1] * np.exp(
        (energy - force * length[site - 1] / 2) / kT)
    up[-1] *= np.exp(-last_barrier / kT)
    matrix = np.zeros((3, total - 1))
    matrix[0, 1:] = -up[:-1]
    matrix[1] = up + down
    matrix[2, :-1] = -down[1:]
    if count_hops:
        source = up + down
    else:
        source = np.zeros(total - 1)
        source[-1] = up[-1]
    return solve_banded((1, 1), matrix, source)[2 * half_periods - 1]


def p_from_modes(phi):
    """Time-integrated downwind flux from sine modes; phi = F L / (k T)."""
    def term(m):
        n = 2 * m + 1
        return ((-1) ** int(m) * 2 * n * mp.pi
                / (n ** 2 * mp.pi ** 2 + mp.mpf(phi) ** 2 / 4))
    total = mp.nsum(term, [0, mp.inf], method='alternating')
    return float(mp.exp(mp.mpf(phi) / 4) * total)


def walk_2d(force, kT, half_periods, walkers, seed):
    """Random walk in the surface plane, hop by hop, until absorption."""
    rng = np.random.default_rng(seed)
    fcc_moves = hop * np.array([[0.0, 1.0],
                                [np.sqrt(3) / 2, -0.5],
                                [-np.sqrt(3) / 2, -0.5]])
    position = np.zeros((walkers, 2))
    edge = half_periods * period - 0.1 * hop
    arrived = 0
    on_fcc = True
    while len(position):
        moves = fcc_moves if on_fcc else -fcc_moves
        weight = np.exp(force * moves[:, 1] / (2 * kT))
        cumulative = np.cumsum(weight / weight.sum())
        draw = rng.random(len(position))
        choice = ((draw > cumulative[0]).astype(int)
                  + (draw > cumulative[1]).astype(int))
        position = position + moves[choice]
        arrived += int(np.sum(position[:, 1] > edge))
        position = position[np.abs(position[:, 1]) < edge]
        on_fcc = not on_fcc
    return arrived / walkers


# Rough typical inputs for a current-carrying Ni film
T = 500.0
kT = k_ev * T
width = 300.0
resistivity = 17.0       # microohm cm
current = 2.0            # MA/cm2
z_eff = 10.0             # magnitude of effective charge number
step_barrier = 0.10      # extra barrier at one step, eV
diff_barrier = 0.20      # terrace diffusion barrier, eV
desorb_energy = 3.0      # desorption from terrace, eV
adatom_energy = 0.90     # adatom formation from a kink, eV
heat_transport = 0.10    # heat of transport, eV
gradient = 1.0           # temperature gradient, K/um
flight_hops = 5          # assumed long flight, in hop lengths

field = resistivity * current                 # V/cm
force = z_eff * field * 1e-7                  # eV/nm
p_main = p_formula(force, width, kT)

# Continuum: arrival flux of the time-dependent problem
mode_error = 0.0
for phi in (-3.0, 0.2, 1.0, 5.0):
    error = abs(p_from_modes(phi) - p_formula(phi, 1.0, 1.0))
    mode_error = max(mode_error, error)
assert mode_error < 1e-9

# Lattice: unequal hollow energies, both orientations, strong and weak force
chain_error = 0.0
for half in (3, 20, 150):
    chain_width = 2 * half * period
    for drive in (-1.0, 0.3, 2.0):
        trial = 2 * kT * drive / chain_width
        for flipped in (False, True):
            value = solve_chain(trial, kT, half, 0.03, flipped)
            error = abs(value - p_formula(trial, chain_width, kT))
            chain_error = max(chain_error, error)
assert chain_error < 1e-9

# Surface-plane walk with real hop vectors
walk_half = 4
walk_width = 2 * walk_half * period
walk_force = 2 * kT / walk_width
p_walk = walk_2d(walk_force, kT, walk_half, 200000, 7)
p_walk_formula = p_formula(walk_force, walk_width, kT)
assert abs(p_walk - p_walk_formula) < 0.005   # about five standard errors

# The example's own terrace, rounded to whole lattice periods
half_main = int(round(width / (2 * period)))
lattice_width = 2 * half_main * period
p_chain = solve_chain(force, kT, half_main)
assert abs(p_chain - p_formula(force, lattice_width, kT)) < 1e-7

# Weak-force law, from the chain
weak_bias = force * width / (8 * kT)
weak_chain = force * lattice_width / (8 * kT)
assert abs((p_chain - 0.5) / weak_chain - 1) < 0.01

# Temperature slope at fixed force, from finite differences of the chain
slope = -p_main * (1 - p_main) * force * width / (2 * kT * T)
dT = 5.0
slope_chain = (solve_chain(force, k_ev * (T + dT), half_main)
               - solve_chain(force, k_ev * (T - dT), half_main)) / (2 * dT)
assert abs(slope_chain * width / lattice_width / slope - 1) < 2e-3

# Widths required for chosen probabilities, checked on the chain
target_widths = {}
for target in (0.75, 0.90):
    needed = 2 * kT / force * np.log(target / (1 - target))
    half = int(round(needed / (2 * period)))
    assert abs(solve_chain(force, kT, half) - target) < 1e-4
    target_widths[target] = needed

# Unequal steps: barrier on the last, long projected hop
barrier_length = hop * np.expm1(step_barrier / kT)
for trial in (force, -force, 20 * force):
    value = solve_chain(trial, kT, half_main, 0.0, True, step_barrier)
    expected = p_step_barrier(trial, lattice_width, kT, barrier_length)
    assert abs(value - expected) < 2e-5
p_down_barrier = p_step_barrier(force, width, kT, barrier_length)
p_up_barrier = 1 - p_step_barrier(-force, width, kT, barrier_length)
f = force / kT
cancel_width = 2 / f * np.log1p(np.sqrt(f * barrier_length))
cancel_half = int(round(cancel_width / (2 * period)))
p_cancel = solve_chain(force, kT, cancel_half, 0.0, True, step_barrier)
assert abs(p_cancel - 0.5) < 1e-4             # width rounded to whole rows

# Mean hop number without force
mean_hops = width ** 2 / (2 * hop ** 2)
hops_chain = solve_chain(0.0, kT, half_main, count_hops=True)
assert abs(hops_chain / (lattice_width ** 2 / (2 * hop ** 2)) - 1) < 1e-6

# Sizes of other neglected effects
# Equal attempt rates are assumed; three hop directions only lower desorption.
desorption = mean_hops * np.exp(-(desorb_energy - diff_barrier) / kT)
coverage = np.exp(-adatom_energy / kT)
encounters = 2 * mean_hops * coverage
wide_encounters = encounters * (target_widths[0.75] / width) ** 2
thermal_force = heat_transport * gradient * 1e-3 / T
flight_shift = (p_formula(force, width + 2 * flight_hops * hop, kT) - p_main)

print("INPUTS (rough typical values for a Ni film)")
print(f"temperature = {T:.0f} K; kT = {kT:.5f} eV")
print(f"terrace width = {width:.0f} nm")
print(f"resistivity = {resistivity:.0f} microohm cm")
print(f"current density = {current:.1f} MA/cm2")
print(f"effective charge number, magnitude = {z_eff:.0f}")
print(f"nearest-neighbour distance = {neighbour:.3f} nm")
print(f"hop length = {hop:.4f} nm; row period = {period:.4f} nm")
print("MAIN RESULT")
print(f"electric field = {field:.1f} V/cm")
print(f"force = {force:.3e} eV/nm")
print(f"work over half terrace = {force * width / 2:.3e} eV")
print(f"F L/(2kT) = {force * width / (2 * kT):.4f} (no unit)")
print(f"downwind probability = {p_main:.5f}")
print(f"upwind probability = {1 - p_main:.5f}")
print(f"weak-force estimate of p - 1/2 = {weak_bias:.5f}")
for target, needed in target_widths.items():
    print(f"width for p = {target:.2f}: {needed:.0f} nm")
print("p AGAINST WIDTH: equal steps; barrier at downwind step")
for w in (30.0, 100.0, 300.0, 1000.0, 3000.0):
    blocked = p_step_barrier(force, w, kT, barrier_length)
    print(f"L = {w:.0f} nm: {p_formula(force, w, kT):.5f}; {blocked:.5f}")
print("SENSITIVITY at 300 nm" if width == 300 else "SENSITIVITY")
for temp in (400.0, 600.0):
    print(f"p at {temp:.0f} K, same force = "
          f"{p_formula(force, width, k_ev * temp):.5f}")
print(f"dp/dT at fixed force = {slope:.3e} per K")
for factor in (0.5, 2.0):
    print(f"p for effective charge {factor * z_eff:.0f} = "
          f"{p_formula(factor * force, width, kT):.5f}")
print("NEGLECTED EFFECTS (rough energies)")
print(f"step barrier = {step_barrier:.2f} eV; "
      f"length = {barrier_length:.3f} nm")
print(f"p, barrier at downwind step = {p_down_barrier:.5f}")
print(f"p, barrier at upwind step = {p_up_barrier:.5f}")
print(f"width where barrier cancels force = {cancel_width:.1f} nm")
print(f"mean hops to a step, no force = {mean_hops:.3e}")
print(f"barriers: diffusion {diff_barrier:.2f}, "
      f"desorption {desorb_energy:.2f} eV")
print(f"desorption probability estimate = {desorption:.1e}")
print(f"adatom energy = {adatom_energy:.2f} eV; "
      f"site occupation = {coverage:.2e}")
print(f"contacts per crossing, repeats included, estimate = {encounters:.2e}")
print(f"same at width for p = 0.75: {wide_encounters:.2f}")
print(f"heat of transport = {heat_transport:.2f} eV; "
      f"gradient = {gradient:.1f} K/um")
print(f"thermal/electromigration force = {thermal_force / force:.2e}")
print(f"p shift from flights of {flight_hops} hops = {flight_shift:.1e}")
print("CHECKS")
print(f"largest error, flux modes = {mode_error:.1e}")
print(f"largest error, hopping chain = {chain_error:.1e}")
print(f"surface walk p = {p_walk:.4f}; formula = {p_walk_formula:.4f}")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough typical values for a Ni film)
temperature = 500 K; kT = 0.04309 eV
terrace width = 300 nm
resistivity = 17 microohm cm
current density = 2.0 MA/cm2
effective charge number, magnitude = 10
nearest-neighbour distance = 0.249 nm
hop length = 0.1438 nm; row period = 0.2156 nm
MAIN RESULT
electric field = 34.0 V/cm
force = 3.400e-05 eV/nm
work over half terrace = 5.100e-03 eV
F L/(2kT) = 0.1184 (no unit)
downwind probability = 0.52956
upwind probability = 0.47044
weak-force estimate of p - 1/2 = 0.02959
width for p = 0.75: 2784 nm
width for p = 0.90: 5569 nm
p AGAINST WIDTH: equal steps; barrier at downwind step
L = 30 nm: 0.50296; 0.48199
L = 100 nm: 0.50986; 0.50347
L = 300 nm: 0.52956; 0.52750
L = 1000 nm: 0.59738; 0.59686
L = 3000 nm: 0.76561; 0.76552
SENSITIVITY at 300 nm
p at 400 K, same force = 0.53692
p at 600 K, same force = 0.52464
dp/dT at fixed force = -5.898e-05 per K
p for effective charge 5 = 0.51479
p for effective charge 20 = 0.55891
NEGLECTED EFFECTS (rough energies)
step barrier = 0.10 eV; length = 1.320 nm
p, barrier at downwind step = 0.52750
p, barrier at upwind step = 0.53187
width where barrier cancels force = 80.5 nm
mean hops to a step, no force = 2.177e+06
barriers: diffusion 0.20, desorption 3.00 eV
desorption probability estimate = 1.3e-22
adatom energy = 0.90 eV; site occupation = 8.48e-10
contacts per crossing, repeats included, estimate = 3.69e-03
same at width for p = 0.75: 0.32
heat of transport = 0.10 eV; gradient = 1.0 K/um
thermal/electromigration force = 5.88e-03
p shift from flights of 5 hops = 1.4e-04
CHECKS
largest error, flux modes = 0.0e+00
largest error, hopping chain = 2.7e-12
surface walk p = 0.7310; formula = 0.7311
finished without a failed check
```
